\section*{Shot Noise of Sequential Tunnelling Through One Oxide Trap, part 2}

Electrons cross an oxide by tunnelling from the cathode into a trap, then out to the anode. How far does the current noise fall below that of independent arrivals? An empty trap fills at total rate $a$ (both spins), a filled one empties at rate $b$, and $\gamma=a+b$. The rates are constant, reverse jumps are neglected, and charging excludes a second extra electron. The algebra uses atomic units, $e=\hbar=m_e=1$.

The electron rate is $I=ab/\gamma$. For $N$ exits in a long time $t$, $\mathrm{Var}\,N/(It)$ is $F+(1-F)/(\gamma t)$, with the Fano factor
\begin{equation}
F=\frac{a^2+b^2}{(a+b)^2}.
\label{eq:fano}
\end{equation}
Independent arrivals have $F=1$. A numerical counting test agreed with \eqref{eq:fano} to $6\times10^{-11}$. The one-sided spectral density is twice the Fourier integral of the current covariance; in SI units $S(0)=2eIF$. Without charging energy, two independent spin channels give
\begin{equation}
F_{\mathrm{two}}=\frac{(a/2)^2+b^2}{(a/2+b)^2}.
\label{eq:two}
\end{equation}

The example is MgO between metals: thickness $d=3.0$ nm, bias $V=1.5$ V, field $\mathcal E=V/d$, 300 K ($kT=0.0259$ eV), cathode barrier $\Phi=3.0$ eV, tunnelling mass $m=0.4$. The trap lies at $x=1.5$ nm from the cathode, $D=2.7$ eV below the local band edge. Its level, measured from the cathode Fermi level, is $E=\Phi-\mathcal E x-D=-0.45$ eV. The cathode's Fermi occupation is $f$.

At distance $s$ the barrier height is $h(s)=D+\mathcal E(x-s)$ and the decay constant is $\kappa=\sqrt{2mh}$. The WKB rates are $a=2\nu e^{-A_L}$ and $b=\nu e^{-A_R}$, with attempt rate $\nu=10^{14}\ \mathrm{s^{-1}}$ and
\begin{align}
A_L&=\frac{4\sqrt{2m}}{3\mathcal E}
\left[(D+\mathcal E x)^{3/2}-D^{3/2}\right],\\
A_R&=\frac{4\sqrt{2m}}{3\mathcal E}
\left[D^{3/2}-\bigl(D-\mathcal E(d-x)\bigr)^{3/2}\right].
\end{align}
The prefactor is $8.64\ \mathrm{eV^{-3/2}}$, so $A_L\simeq17.0$, $A_R\simeq14.8$, $a=8.0\times10^6\ \mathrm{s^{-1}}$ and $b=3.7\times10^7\ \mathrm{s^{-1}}$.

Q: The attempt rate is uncertain. Does that ruin the noise prediction?

A: A common factor in $a$ and $b$ changes the current but cancels from $F$. With $a/b=0.215$,
\begin{equation}
F=\frac{0.215^2+1}{(0.215+1)^2}\simeq0.71 .
\end{equation}
The electron rate is $6.6\times10^6\ \mathrm{s^{-1}}$, or 1.05 pA, and $S(0)=2eIF=2.4\times10^{-31}\ \mathrm{A^2/Hz}$. The trap is filled for about 18\% of the time.

These numbers depend on the parabolic form $\kappa=\sqrt{2mh}$, whose error does not cancel from $F$. The trap lies deep in the gap of MgO, where the influence of the valence band makes $\kappa$ vary less with $h$. The two exponents then differ less, and $F$ at the midplane can be much closer to one half. The value 0.71 and the positions found below belong to the parabolic model.

Q: How low must the frequency be for your zero-frequency number to apply?

A: The memory time is $1/\gamma=22$ ns. For exits at the anode, the covariance is $I\delta(\tau)-I^2e^{-\gamma|\tau|}$. Its Fourier integral, doubled for the one-sided convention, is
\begin{equation}
S_{\mathrm{exit}}(\omega)
=2I\left[1-\frac{2ab}{\gamma^2+\omega^2}\right],
\end{equation}
where $I\gamma=ab$ has been used. The noise reduction has fallen to half its zero-frequency value at $\omega=\gamma$, or 7.2 MHz. The external current has another spectrum at finite frequency, because it also records entry. Well below 7.2 MHz both approach the same $S(0)$, provided the rates themselves do not drift.

Q: You placed the trap at the midplane. Why is its noise not one half?

A: The field makes the two barriers unequal. The electron enters under heights from 3.45 to 2.70 eV but leaves under heights from 2.70 to 1.95 eV. Exit is faster, even though two spins may enter. To see the sensitivity to position, set $u=\ln(a/b)$. Dividing numerator and denominator by $\sqrt{ab}$ gives
\begin{equation}
\frac{a-b}{a+b}=\frac{e^{u/2}-e^{-u/2}}{e^{u/2}+e^{-u/2}}
=\tanh\frac u2,\qquad
F=\frac12\left(1+\tanh^2\frac u2\right).
\end{equation}
The WKB rates give $u=\ln2-A_L+A_R$. Hold the trap depth $D$ fixed while $x$ changes. Differentiating the two closed exponents gives $dA_L/dx=2\kappa_L$ and $dA_R/dx=-2\kappa_R$, with
\begin{equation}
\kappa_L=\sqrt{2m(D+\mathcal E x)},\qquad
\kappa_R=\sqrt{2m[D-\mathcal E(d-x)]}.
\end{equation}
These are the decay constants at the electrodes. Therefore
\begin{equation}
\frac{du}{dx}=-2(\kappa_L+\kappa_R).
\label{eq:slope}
\end{equation}
Moving the trap towards the anode lengthens the entrance path and shortens the exit path, so $a/b$ falls.

Q: Give me the position where the two rates agree.

A: Solving $u=0$ gives $x=1.427$ nm, or 14.27 angstrom. There $\kappa_L=5.99\ \mathrm{nm^{-1}}$ and $\kappa_R=4.48\ \mathrm{nm^{-1}}$, so the slope is $-20.9\ \mathrm{nm^{-1}}$. At the midplane $u=\ln0.2152=-1.536$. The linear estimate of the displacement is $-1.536/20.94=-0.073$ nm, in agreement with the solution.

Q: That is less than an atomic spacing. How wide is the quiet region?

A: Choose $F=3/4$ as its edge. Then $\tanh^2(u/2)=1/2$, so the edges are at $u=\pm2\,\mathrm{artanh}(1/\sqrt2)=\pm1.76$. Near the balanced position, \eqref{eq:slope} gives the full width
\begin{equation}
w\simeq\frac{2\,\mathrm{artanh}(1/\sqrt2)}{\kappa_L+\kappa_R}
=\frac{1.76}{10.47}\ \mathrm{nm}\simeq0.168\ \mathrm{nm}.
\end{equation}
Solving for the two edges with the full WKB rates gives the same width to this precision, 1.68 angstrom. Neighbouring atomic planes in MgO are roughly 2 angstrom apart. In this model, one atomic step can therefore move a trap from near $F=1/2$ to well above $3/4$.

Q: A trap in an oxide also moves the surrounding ions. You have treated it as a rigid level.

A: The motion of the ions can change both rates, so its effect must be estimated. Take one harmonic lattice coordinate $q$. The empty trap has energy $q^2/2$, and the filled trap has energy $E+(q-g)^2/2$. Their difference is
\begin{equation}
\epsilon=E+\lambda-gq,\qquad \lambda=\frac{g^2}{2}.
\end{equation}
For a classical lattice, $q$ has variance $kT$. An entering electron therefore needs an energy distributed about $E+\lambda$, with variance $g^2kT=2\lambda kT$. The filled lattice is centred at $q=g$, so a leaving electron has energies centred at $E-\lambda$, with the same variance. This assumes that the lattice reaches equilibrium before each jump. Optical phonon energies in MgO exceed $kT$ at 300 K, so the classical variance is only a rough estimate.

I average the tunnelling factors over these two Gaussian distributions and the available electrode states. With the rough value $\lambda=0.5$ eV and the same $\nu$, the rates at the midplane become $a=8.6\times10^6\ \mathrm{s^{-1}}$ and $b=9.1\times10^6\ \mathrm{s^{-1}}$. The Fano factor falls from 0.71 to 0.50. A quantum line shape for one mode of 50 to 90 meV raises $a$ by about 3\% and $b$ by 3 to 8\%, and leaves $F$ at 0.50.

Q: Why does the exit rate change so much more than the entrance rate?

A: A leaving electron has a mean energy 0.5 eV lower, so its barrier is 0.5 eV higher. At that mean energy, the exit exponent is
\begin{equation}
8.64\,(3.20^{3/2}-2.45^{3/2})\simeq16.3,
\end{equation}
instead of 14.8. This alone reduces $b$ by a factor of about 4.6, close to the calculated factor of 4.1. On entry there are two opposing changes. Higher energy lowers the barrier, but the required energy is centred at $+0.05$ eV, where the cathode has fewer electrons. The electrons that do enter therefore come mostly from below that centre, at $-0.08$ eV on average, where the barrier is higher than at $+0.05$ eV. The net effect is to raise $a$ by about 7\%.

The value near one half reflects the chosen position: relaxation moves the point $a=b$ to 1.496 nm, beside the trap at 1.50 nm. It is not a general tendency of relaxation to reduce noise.

Q: Could relaxation bring back the reverse jumps you excluded?

A: Not at this level position. Let $G_+$ and $G_-$ be the Gaussian weights for filling and emptying. Subtracting their exponents gives $G_+/G_-=e^{(\epsilon-E)/kT}$. The cathode occupation obeys $1-f=fe^{\epsilon/kT}$. Hence
\begin{equation}
(1-f)G_-=fG_+e^{E/kT}.
\end{equation}
After the sum over energies, the return rate to the cathode is $\frac12e^{E/kT}$ times the filling rate, where the half comes from spin. Here $E/kT\simeq-17$, so return remains negligible. The same argument at the anode, with energies measured from its Fermi level, makes entry from the anode $2e^{-(E+V)/kT}$ times the exit rate. Since $E+V=1.05$ eV, this is smaller still. The counting formula stands; relaxation changes the rates put into it.

Q: What if the trap accepts a second electron?

A: With independent spins and the original elastic rates, \eqref{eq:two} gives $F=0.82$ instead of 0.71. This is a limiting estimate for absent charging energy. A real second level may have different rates and needs its own states in the counting problem.

Q: Your ammeter also sees electrons that cross the oxide directly.

A: For free-electron metals at zero temperature, I sum the incident current over all transverse momenta. At normal energy $E_z$, the occupied transverse states not cancelled by the anode fill a momentum-space area $2\pi\min(-E_z,V)$. Including two spins, the current density is
\begin{equation}
J=2\int\frac{dE_z}{(2\pi)^3}\,2\pi\min(-E_z,V)\,\mathcal T(E_z)
=\frac{1}{2\pi^2}\int dE_z\,\min(-E_z,V)\,\mathcal T(E_z).
\end{equation}
Here $E_z<0$, and $\mathcal T$ is the WKB exponential across the whole oxide, with unit prefactor. I neglect its further decrease with transverse momentum, which arises because the oxide mass is smaller than the metal mass. I also neglect the matching prefactor at the interfaces, which works the other way, so this is not an upper bound. The estimate gives $1.0\times10^{-4}\ \mathrm{A/cm^2}$. In a junction 30 nm on a side, the direct current is $9\times10^{-4}$ of the trap current. If it is independent and Poissonian, variances add and
\begin{equation}
F_{\mathrm{total}}=\frac{FI+I_{\mathrm{direct}}}{I+I_{\mathrm{direct}}}.
\end{equation}
The result is still 0.71. At fixed thickness and bias, direct current grows with area. In this estimate it would equal the current of this one trap in a junction about 1 micrometre on a side. These figures belong to the parabolic barrier without image lowering. The image potential raises $J$ to about $2\times10^{-3}\ \mathrm{A/cm^2}$. A two-band decay constant, $\kappa^2=2mh(1-h/E_g)$ with $E_g=7.8$ eV, raises it to about $0.2\ \mathrm{A/cm^2}$; the direct current is then about 6\% of the trap current, and the two are equal at a side near 0.12 micrometre. Crystalline MgO junctions of this thickness typically conduct several orders of magnitude more than the parabolic estimate, and there the direct current can hide a single trap and push $F_{\mathrm{total}}$ towards one.

Q: Do image forces or level broadening alter the conclusion?

A: Midway between metal plates, successive image charges alternate in sign, at distances $d,2d,3d,\ldots$ on both sides. Including the half for induced charge, the electron's energy is
\begin{equation}
-\frac{1}{\varepsilon d}\left(1-\frac12+\frac13-\cdots\right)
=-\frac{\ln2}{\varepsilon d}.
\end{equation}
With a rough optical dielectric constant $\varepsilon=3$, this is $-0.11$ eV. As a measure of scale, lower the whole barrier by that amount while holding the trap level fixed. Then $a$ and $b$ both grow by a factor of about 1.4, but $F$ changes only from 0.71 to 0.72. The image lowering is larger near the plates, so this uniform shift understates the growth of the rates. With the classical image potential summed at each position and the same trap level, $a$ and $b$ grow by factors of about 3.8 and 4.6, and $F$ is 0.74. The level broadening, $\hbar\gamma=3\times10^{-8}$ eV, is far below $kT$.

Q: How close is this to a device I might measure?

A: The 3 nm oxide is thicker than the roughly 1 to 2 nm barriers of many MgO magnetic tunnel junctions, and 1.5 V is above their usual operating bias. Their electrodes are also ferromagnetic, so the rates depend on spin and \eqref{eq:fano} does not apply as it stands. If the trapped spin keeps its direction, entry rates $a(1\pm\eta)/2$ and exit rates $b(1\pm\eta)$ with polarisation $\eta=0.5$ give $F=0.67$ at $a=b$ and $F=1.19$ at $a=5b$, above the Poisson value. The field is half of a rough 10 MV/cm breakdown field, so constant rates under prolonged stress cannot be taken for granted. The counting argument also applies to a trap in SiO$_2$ on silicon if its conditions hold, but silicon's band gap and band bending must then enter the rates.

Nearby charges can break the assumption of constant rates. Suppose they change the mean current slowly, with relative root-mean-square size $r$, and stay fixed during one count. The variance of the mean count adds $r^2I^2t^2$, which raises the measured ratio by $r^2It$. For an illustrative $r=0.01$ and $t=1$ ms, the increase is $10^{-4}(6.6\times10^6)(10^{-3})\simeq0.66$. A modulation of one per cent can therefore hide the whole reduction below Poisson noise. The count should be much longer than 22 ns but short enough that $r^2It$ is small. For the same $r$ and a count of 1 microsecond, the drift adds about 0.0007, while the finite-time term $(1-F)/(\gamma t)$ adds about 0.006. The detector sets a further limit. At 300 K the thermal current noise $4kT/R$ of a feedback resistor $R=1\ \mathrm{G\Omega}$ is $1.7\times10^{-29}\ \mathrm{A^2/Hz}$, about 70 times the noise of this trap, and it must be averaged and subtracted. The numerical output below gives the remaining digits.

\section*{Computed values}
\begin{verbatim}
oxide thickness: 3.0 nm
bias: 1.5 V
field: 5.0 MV/cm
barrier height at cathode: 3.0 eV
trap depth below oxide band edge: 2.7 eV
tunnelling mass: 0.4 electron masses
attempt rate per spin: 1e+14 1/s
temperature: 300 K, kT = 0.0259 eV
trap position from cathode: 1.50 nm
level relative to cathode Fermi level: -0.45 eV
level above anode Fermi level: 1.05 eV
entrance exponent: 17.035
exit exponent: 14.806
entrance rate a (both spins): 7.995e+06 1/s
exit rate b: 3.715e+07 1/s
ratio a/b: 0.2152
mean occupation: 0.1771
electrons per second: 6.579e+06 1/s
trap current: 1.054 pA
Fano factor: 0.7085
zero-frequency noise: 2.393e-31 A^2/Hz
memory time 1/(a+b): 22.15 ns
corner frequency (a+b)/(2 pi): 7.19 MHz
largest counting-test error in F: 6.2e-11
position of F = 1/2: 1.4269 nm = 14.269 angstrom
kappa at cathode, balanced trap: 5.986 1/nm
kappa at anode, balanced trap: 4.482 1/nm
slope of ln(a/b), balanced trap: -20.937 1/nm
width with F < 3/4: 0.1684 nm = 1.684 angstrom
width from formula: 0.1684 nm
change of F by reverse jumps: 6.6e-09
F, same barriers, level 0.05 eV below cathode: 0.7396
F if two electrons may enter: 0.8246
same, for a = b: 0.5556
lattice relaxation energy: 0.5 eV
a with relaxation: 8.561e+06 1/s
b with relaxation: 9.131e+06 1/s
F with relaxation: 0.5005
position of a = b with relaxation: 1.4963 nm
direct current density: 1.03e-04 A/cm2
junction side: 30 nm
direct current / trap current: 8.82e-04
F with direct current added: 0.7088
optical dielectric constant: 3.0
midplane image lowering: 0.111 eV
a grows by image factor: 1.365
b grows by image factor: 1.432
F with image lowering: 0.7176
level broadening hbar(a+b): 2.97e-08 eV
rough breakdown field: 10 MV/cm
field / breakdown field: 0.50
\end{verbatim}
